# Why Body Thickness Sets Subthreshold but Not Strong-Inversion Electron Density: verification in Python

```python
"""Electron sheet density N of an undoped symmetric double-gate film.

Result under test, at fixed gate voltage V (measured from flat band):
  weak inversion    N = n_i t exp(V/V_T), proportional to thickness t
  strong inversion  V = q N/(2C) + V_T ln(q N^2/(8 eps V_T n_i)), free of t
  between them      dlnN/dlnt = (n_0 t/N)/D,
                    D = 1 + q N t/(8 eps V_T) + q (N + n_s t)/(4 C V_T)
n_0, n_s: electron density at midplane and surface; C: oxide capacitance
per area of one gate; eps: permittivity of the film; V_T = kT/q.
Lengths are in cm, potentials in V, densities in cm^-3 or cm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

NM = 1e-7
Q = sc.e
TEMP = 300.0
VT = sc.k * TEMP / Q
EPS_R_SI, EPS_R_OX = 11.7, 3.9
EPS = EPS_R_SI * sc.epsilon_0 / 100
T_OX = 2 * NM
C_OX = EPS_R_OX * sc.epsilon_0 / 100 / T_OX
NI = 1e10                      # rough intrinsic density of silicon
M_LONG, M_TRANS = 0.916, 0.19  # silicon electron masses, rough
THIN, THICK = 20 * NM, 40 * NM
V_WEAK, V_STRONG = 0.2, 1.0

# Bulk conduction band: six valleys, spin included
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
NC = 12 * (M_DOS * sc.m_e * sc.k * TEMP
           / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6
EDGE = VT * np.log(NC / NI)    # band edge above Fermi level at psi = 0


def closed_form(t, vg, cap=C_OX, vt=VT, ni=NI):
    """Density from the analytic cosine solution: N, n_0, n_s."""
    def mismatch(b):
        return (np.log(8 * EPS * vt / (Q * ni * t**2)) + 2 * np.log(b)
                - 2 * np.log(np.cos(b))
                + 4 * EPS / (cap * t) * b * np.tan(b) - vg / vt)
    b = brentq(mismatch, 1e-12, np.pi / 2 - 1e-12, xtol=1e-15, rtol=1e-14)
    n_mid = 8 * EPS * vt * b**2 / (Q * t**2)
    sheet = 8 * EPS * vt * b * np.tan(b) / (Q * t)
    return sheet, n_mid, n_mid / np.cos(b) ** 2


def sensitivity_parts(t, vg, cap=C_OX):
    """Midplane share n_0 t/N and screening divisor D."""
    sheet, n_mid, n_surf = closed_form(t, vg, cap)
    divisor = (1 + Q * sheet * t / (8 * EPS * VT)
               + Q * (sheet + n_surf * t) / (4 * cap * VT))
    return n_mid * t / sheet, divisor


def thick_limit(vg):
    """Strong-inversion density from the equation without thickness."""
    def mismatch(log_n):
        n = np.exp(log_n)
        return (Q * n / (2 * C_OX)
                + VT * np.log(Q * n**2 / (8 * EPS * VT * NI)) - vg)
    return np.exp(brentq(mismatch, np.log(1e8), np.log(1e15)))


def solve_film(t, vg, density, m=4000, cap=C_OX, start=None):
    """Newton solution of the discretized Poisson equation."""
    h = t / m
    width = np.full(m + 1, h)
    width[[0, -1]] = h / 2
    link = EPS / h
    psi = np.full(m + 1, float(vg)) if start is None else start.copy()
    band = np.zeros((3, m + 1))
    band[0, 1:] = -link
    band[2, :-1] = -link
    for _ in range(200):
        n, slope = density(psi)
        flux = link * np.diff(psi)
        residual = -Q * n * width
        residual[:-1] += flux
        residual[1:] -= flux
        residual[[0, -1]] += cap * (vg - psi[[0, -1]])
        band[1] = 2 * link + Q * slope * width
        band[1, [0, -1]] += cap - link
        step = solve_banded((1, 1), band, residual)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-9:
            n = density(psi)[0]
            return psi, n, np.sum(n * width)
    raise RuntimeError("Poisson iteration did not converge")


def boltzmann(psi):
    n = NI * np.exp(psi / VT)
    return n, n / VT


# Fermi-Dirac integral of order 1/2, tabulated from its definition
eta_grid = np.linspace(-45, 35, 801)
root_energy = np.linspace(0, 10, 2001)
integrand = (4 / np.sqrt(np.pi) * root_energy**2
             * expit(eta_grid[:, None] - root_energy**2))
log_fermi = CubicSpline(
    eta_grid, np.log(integrand.sum(axis=1) * root_energy[1]))


def fermi_dirac(psi):
    eta = (psi - EDGE) / VT
    n = NC * np.exp(log_fermi(eta))
    return n, n * log_fermi(eta, 1) / VT


# (mass normal to film, in-plane density-of-states mass, valley count)
VALLEYS = [(M_LONG, M_TRANS, 2),
           (M_TRANS, np.sqrt(M_LONG * M_TRANS), 4)]
KINETIC = sc.hbar**2 / (2 * sc.m_e * Q) * 1e4            # eV cm^2
SHEET_DOS = sc.m_e * sc.k * TEMP / (np.pi * sc.hbar**2) * 1e-4


def subband_density(psi_ref, t, m):
    """Quantum density; levels follow small local changes of potential."""
    h = t / m
    sets = []
    for m_normal, m_plane, count in VALLEYS:
        hop = KINETIC / (m_normal * h**2)
        energy, wave = eigh_tridiagonal(
            2 * hop + EDGE - psi_ref[1:-1], np.full(m - 2, -hop),
            select="i", select_range=(0, 49))
        prob = np.zeros((m + 1, 50))
        prob[1:-1] = wave**2 / h
        sets.append((energy, prob * count * m_plane * SHEET_DOS))

    def density(psi):
        n, slope = np.zeros(m + 1), np.zeros(m + 1)
        for energy, weight in sets:
            arg = ((psi - psi_ref)[:, None] - energy) / VT
            n += np.sum(weight * np.logaddexp(0, arg), axis=1)
            slope += np.sum(weight * expit(arg), axis=1) / VT
        return n, slope
    return density


def quantum_sheet(t, vg, m=400):
    psi = solve_film(t, vg, fermi_dirac, m)[0]
    for _ in range(80):
        new, _, sheet = solve_film(
            t, vg, subband_density(psi, t, m), m, start=psi)
        change = np.max(np.abs(new - psi))
        psi = new
        if change < 1e-6:
            return sheet
    raise RuntimeError("Schroedinger-Poisson loop did not converge")


# Closed solution and first integral against the numerical film
numeric = {}
for t in (THIN, THICK):
    for vg in (V_WEAK, 0.4, 0.6, 0.8, V_STRONG):
        psi, n, sheet = solve_film(t, vg, boltzmann)
        numeric[t, vg] = (psi, n, sheet)
        assert abs(sheet / closed_form(t, vg)[0] - 1) < 1e-3
        if vg > 0.3:
            rise = Q * sheet**2 / (8 * EPS * VT)
            assert abs((n[0] - n[len(n) // 2]) / rise - 1) < 3e-3

# The two limiting laws and the ceiling on the midplane density
n_limit = thick_limit(V_STRONG)
for t in (THIN, THICK):
    weak_law = NI * t * np.exp(V_WEAK / VT)
    assert abs(numeric[t, V_WEAK][2] / weak_law - 1) < 1e-3
    assert abs(numeric[t, V_STRONG][2] / n_limit - 1) < 1e-2
    n = numeric[t, V_STRONG][1]
    ceiling = 2 * np.pi**2 * EPS * VT / (Q * t**2)
    assert 0.7 < n[len(n) // 2] / ceiling < 1

# Thickness derivative; last case nearly fixes the surface potential
for vg, cap in ((V_WEAK, C_OX), (0.4, C_OX), (0.5, C_OX),
                (V_STRONG, C_OX), (0.5, 1000 * C_OX)):
    up = solve_film(THIN * 1.01, vg, boltzmann, cap=cap)[2]
    down = solve_film(THIN * 0.99, vg, boltzmann, cap=cap)[2]
    measured = np.log(up / down) / np.log(1.01 / 0.99)
    share, divisor = sensitivity_parts(THIN, vg, cap)
    # tolerance covers mesh error of the differenced densities
    assert abs(measured - share / divisor) < 2e-3 * share / divisor + 2e-5

# Neglected effects: degeneracy and confinement between hard walls.
# Both films get the same number of mesh cells, so their spacings differ;
# this affects the last printed digit of the strong-inversion quantum ratio.
fermi = {(t, v): solve_film(t, v, fermi_dirac)[2]
         for t in (THIN, THICK) for v in (V_WEAK, V_STRONG)}
quantum = {(t, v): quantum_sheet(t, v)
           for t in (THIN, THICK) for v in (V_WEAK, V_STRONG)}
dead = sum(count * sc.h / np.sqrt(2 * np.pi * mz * sc.m_e * sc.k * TEMP)
           for mz, _, count in VALLEYS) * 100 / 12
for t in (THIN, THICK):
    predicted = NI * (t - dead) * np.exp(V_WEAK / VT)
    assert abs(quantum[t, V_WEAK] / predicted - 1) < 5e-3
assert abs(quantum[THICK, V_STRONG] / quantum[THIN, V_STRONG] - 1) < 0.02

# Neglected effects: doping, holes, oxide field, tunnelling, heat.
# The doping shift assumes a fully depleted body and a gate voltage still
# measured from the flat band of the undoped film.
DOPING = 1e15
doping_shift = (Q * DOPING * THICK / (2 * C_OX)
                + Q * DOPING * THICK**2 / (8 * EPS))
oxide_drop = V_STRONG - numeric[THIN, V_STRONG][0][0]
BARRIER, M_OX = 3.1, 0.5       # rough SiO2 barrier (eV) and mass
action = quad(lambda x: np.sqrt(2 * M_OX * sc.m_e * Q
                                * (BARRIER - oxide_drop * x)), 0, 1)[0]
transmission = np.exp(-2 * action * T_OX / 100 / sc.hbar)
HOT, GAP = 358.0, 1.12         # rough gap in eV, held constant
vt_hot = sc.k * HOT / Q
ni_hot = NI * (HOT / TEMP)**1.5 * np.exp(GAP / 2 * (1 / VT - 1 / vt_hot))
hot = {(t, v): closed_form(t, v, vt=vt_hot, ni=ni_hot)[0]
       for t in (THIN, THICK) for v in (V_WEAK, V_STRONG)}

print(f"temperature {TEMP:.0f} K, thermal voltage {VT*1e3:.2f} mV")
print(f"bodies {THIN/NM:.0f} and {THICK/NM:.0f} nm, "
      f"oxide {T_OX/NM:.0f} nm per side")
print(f"relative permittivity: film {EPS_R_SI}, oxide {EPS_R_OX}")
print(f"oxide capacitance per gate {C_OX*1e6:.3f} uF/cm2")
print(f"intrinsic density {NI:.1e} cm^-3")
print("Classical sheet density from numerical Poisson solution:")
for vg in (V_WEAK, 0.4, 0.6, 0.8, V_STRONG):
    a, b = numeric[THIN, vg][2], numeric[THICK, vg][2]
    print(f" V={vg:.1f} V: N20={a:.4e}, N40={b:.4e} cm^-2, "
          f"ratio {b/a:.4f}")
for t in (THIN, THICK):
    print(f"weak law n_i t exp(V/V_T), {t/NM:.0f} nm: "
          f"{NI*t*np.exp(V_WEAK/VT):.4e} cm^-2")
print(f"thickness-free strong limit {n_limit:.4e} cm^-2")
for vg in (V_WEAK, V_STRONG):
    for t in (THIN, THICK):
        psi, n, sheet = numeric[t, vg]
        mid = len(n) // 2
        print(f"V={vg:.1f} V, {t/NM:.0f} nm: psi_s={psi[0]:.5f}, "
              f"psi_0={psi[mid]:.5f} V")
        print(f"   n_s={n[0]:.3e}, n_0={n[mid]:.3e} cm^-3")
for t in (THIN, THICK):
    print(f"midplane ceiling, {t/NM:.0f} nm: "
          f"{2*np.pi**2*EPS*VT/(Q*t**2):.3e} cm^-3")
for vg in (V_WEAK, 0.4, V_STRONG):
    share, divisor = sensitivity_parts(THIN, vg)
    print(f"20 nm, V={vg:.1f} V: n_0 t/N={share:.4f}, D={divisor:.4f}, "
          f"dlnN/dlnt={share/divisor:.5f}")
share, divisor = sensitivity_parts(THIN, 0.5, 1000 * C_OX)
print(f"20 nm, surface held near 0.5 V: n_0 t/N={share:.4f}, "
      f"D={divisor:.4f}, dlnN/dlnt={share/divisor:.4f}")
print(f"band density of states N_c {NC:.3e} cm^-3")
print(f"masses {M_LONG} and {M_TRANS} m_e, dead width {dead/NM:.3f} nm")
for name, table in (("Fermi-Dirac", fermi), ("quantum", quantum),
                    (f"classical at {HOT:.0f} K", hot)):
    for vg in (V_WEAK, V_STRONG):
        a, b = table[THIN, vg], table[THICK, vg]
        print(f"{name}, V={vg:.1f} V: N20={a:.3e}, N40={b:.3e} cm^-2, "
              f"ratio {b/a:.4f}")
print(f"doping {DOPING:.0e} cm^-3 shifts 40 nm midplane by "
      f"{doping_shift*1e3:.2f} mV")
print(f"hole/electron ratio at {V_WEAK} V: {np.exp(-2*V_WEAK/VT):.1e}")
print(f"oxide drop at {V_STRONG} V, 20 nm: {oxide_drop:.4f} V, "
      f"field {oxide_drop/T_OX/1e6:.2f} MV/cm")
print(f"oxide barrier {BARRIER} eV, mass {M_OX} m_e: "
      f"WKB transmission {transmission:.1e}")
print(f"intrinsic density at {HOT:.0f} K {ni_hot:.2e} cm^-3 "
      f"(gap {GAP} eV)")
print("finished without a failed check")
```

Running it gives:

```
temperature 300 K, thermal voltage 25.85 mV
bodies 20 and 40 nm, oxide 2 nm per side
relative permittivity: film 11.7, oxide 3.9
oxide capacitance per gate 1.727 uF/cm2
intrinsic density 1.0e+10 cm^-3
Classical sheet density from numerical Poisson solution:
 V=0.2 V: N20=4.5796e+07, N40=9.1572e+07 cm^-2, ratio 1.9996
 V=0.4 V: N20=8.3295e+10, N40=1.3043e+11 cm^-2, ratio 1.5659
 V=0.6 V: N20=1.9836e+12, N40=2.0195e+12 cm^-2, ratio 1.0181
 V=0.8 V: N20=5.2710e+12, N40=5.2812e+12 cm^-2, ratio 1.0019
 V=1.0 V: N20=8.9964e+12, N40=9.0007e+12 cm^-2, ratio 1.0005
weak law n_i t exp(V/V_T), 20 nm: 4.5802e+07 cm^-2
weak law n_i t exp(V/V_T), 40 nm: 9.1604e+07 cm^-2
thickness-free strong limit 9.0022e+12 cm^-2
V=0.2 V, 20 nm: psi_s=0.20000, psi_0=0.20000 V
   n_s=2.290e+13, n_0=2.290e+13 cm^-3
V=0.2 V, 40 nm: psi_s=0.20000, psi_0=0.19999 V
   n_s=2.290e+13, n_0=2.289e+13 cm^-3
V=1.0 V, 20 nm: psi_s=0.58259, psi_0=0.46754 V
   n_s=6.124e+19, n_0=7.151e+17 cm^-3
V=1.0 V, 40 nm: psi_s=0.58239, psi_0=0.43351 V
   n_s=6.077e+19, n_0=1.917e+17 cm^-3
midplane ceiling, 20 nm: 8.249e+17 cm^-3
midplane ceiling, 40 nm: 2.062e+17 cm^-3
20 nm, V=0.2 V: n_0 t/N=1.0000, D=1.0002, dlnN/dlnt=0.99983
20 nm, V=0.4 V: n_0 t/N=0.9598, D=1.2804, dlnN/dlnt=0.74964
20 nm, V=1.0 V: n_0 t/N=0.1590, D=132.4374, dlnN/dlnt=0.00120
20 nm, surface held near 0.5 V: n_0 t/N=0.5233, D=3.4927, dlnN/dlnt=0.1498
band density of states N_c 2.738e+19 cm^-3
masses 0.916 and 0.19 m_e, dead width 4.040 nm
Fermi-Dirac, V=0.2 V: N20=4.580e+07, N40=9.157e+07 cm^-2, ratio 1.9996
Fermi-Dirac, V=1.0 V: N20=8.834e+12, N40=8.840e+12 cm^-2, ratio 1.0007
quantum, V=0.2 V: N20=3.655e+07, N40=8.234e+07 cm^-2, ratio 2.2530
quantum, V=1.0 V: N20=7.464e+12, N40=7.469e+12 cm^-2, ratio 1.0007
classical at 358 K, V=0.2 V: N20=5.692e+08, N40=1.136e+09 cm^-2, ratio 1.9955
classical at 358 K, V=1.0 V: N20=9.168e+12, N40=9.175e+12 cm^-2, ratio 1.0007
doping 1e+15 cm^-3 shifts 40 nm midplane by 0.49 mV
hole/electron ratio at 0.2 V: 1.9e-07
oxide drop at 1.0 V, 20 nm: 0.4174 V, field 2.09 MV/cm
oxide barrier 3.1 eV, mass 0.5 m_e: WKB transmission 2.0e-11
intrinsic density at 358 K 4.36e+11 cm^-3 (gap 1.12 eV)
finished without a failed check
```
